# Stopping a damped terahertz magnon with a second kick

## The problem

A uniform magnon mode of an antiferromagnet is at rest. At $t=0$ a very short pulse sets it oscillating. The observed frequency is 0.5 THz, and the amplitude falls by a factor $1/e$ in 10 ps. A second pulse of the same kind arrives 1 ps after the first. Its strength and sign can be chosen freely.

What strength and sign, relative to the first pulse, stop the oscillation completely? At which other delays could a second pulse do the same?

The response is taken to be linear, and both pulses push the mode in the same way apart from a factor $r$. Positive $r$ means the same sign.

## A tempting solution

The first pulse gave the mode a kick $k$. Damping multiplies the amplitude by $e^{-t/(10\ \mathrm{ps})}$, so after 1 ps the mode still carries

$$e^{-1/10}\,k = 0.905\,k .$$

To remove this, one applies the opposite kick, $-0.905\,k$. Hence $r=-0.905$. The sign also seems natural, since a second push in the same direction should add to the motion.

## Where it fails

The factor 0.905 is right for the amplitude, but amplitude is only half of the description. An oscillator also has a phase. The period is $1/(0.5\ \mathrm{THz})=2$ ps, so 1 ps is half a period, and by then the motion has reversed. The mode carries $-0.905\,k$, not $+0.905\,k$. The proposed kick doubles the motion instead of removing it.

A damped oscillator shows this directly. Let $q$ be its coordinate, $\Gamma$ the decay rate of its amplitude and $\Omega$ its observed angular frequency. If a kick gives it velocity $K$ at $q=0$, then

$$q=\frac{K}{\Omega}e^{-\Gamma t}\sin\Omega t,\qquad
\dot q=Ke^{-\Gamma t}\left(\cos\Omega t-\frac{\Gamma}{\Omega}\sin\Omega t\right).$$

At $\Omega t=\pi$ the coordinate is zero and the velocity is $-Ke^{-\Gamma t}$. A push in the original direction brings it to rest.

A magnetic pulse need not act as a pure velocity kick, however. In the collinear antiferromagnet treated below, a field pulse across the spin axis mainly changes the tilt of the spins, which plays the part of a coordinate. The solution must therefore hold for any direction of kick.

## The equations of the mode

Atomic units are used in the algebra ($\hbar=e=m_e=1$). Two sublattices have unit magnetization vectors $\mathbf m_1$ and $\mathbf m_2$, which rest along $+z$ and $-z$. They obey

$$\dot{\mathbf m}_i=-\gamma_g\,\mathbf m_i\times\mathbf B_i+\alpha\,\mathbf m_i\times\dot{\mathbf m}_i ,$$

where $\gamma_g>0$ is the gyromagnetic ratio and $\alpha$ the Gilbert damping. The field on sublattice 1 is

$$\mathbf B_1=-B_E\mathbf m_2+B_A m_{1z}\hat{\mathbf z}+b(t)\hat{\mathbf y},$$

and $\mathbf B_2$ follows by exchanging the labels. Here $B_E$ is the exchange field, $B_A$ the easy-axis field and $b$ the pulse. Write $\omega_E=\gamma_gB_E$ and $\omega_A=\gamma_gB_A$.

For small deviations, $\mathbf m_1\approx(x_1,y_1,1)$ and $\mathbf m_2\approx(x_2,y_2,-1)$. Keeping first-order terms in the cross products gives

$$\begin{aligned}
\dot x_1&=-(\omega_E+\omega_A)y_1-\omega_Ey_2+\gamma_gb-\alpha\dot y_1,\\
\dot y_1&=(\omega_E+\omega_A)x_1+\omega_Ex_2+\alpha\dot x_1,\\
\dot x_2&=(\omega_E+\omega_A)y_2+\omega_Ey_1-\gamma_gb+\alpha\dot y_2,\\
\dot y_2&=-(\omega_E+\omega_A)x_2-\omega_Ex_1-\alpha\dot x_2 .
\end{aligned}$$

The pulse enters $\dot x_1$ and $\dot x_2$ with opposite signs because the spins are antiparallel. This suggests the variables

$$l=\frac{x_1-x_2}{2},\qquad n=\frac{y_1+y_2}{2}.$$

The first is the common tilt of the spin axis, the second a small net moment. Half the difference of the $x$ equations and half the sum of the $y$ equations are

$$\dot l+\alpha\dot n=-Wn+\gamma_gb,\qquad \dot n-\alpha\dot l=\omega_Al,\qquad W=2\omega_E+\omega_A .$$

Subtracting $\alpha$ times the second from the first isolates $\dot l$. Adding $\alpha$ times the first to the second isolates $\dot n$:

$$\begin{aligned}
(1+\alpha^2)\dot l&=-\alpha\omega_Al-Wn+\gamma_gb,\\
(1+\alpha^2)\dot n&=\omega_Al-\alpha Wn+\alpha\gamma_gb .
\end{aligned}$$

With $x=(l,n)$ this reads $\dot x=Mx+\gamma_gb\,d$, where $d=(1,\alpha)/(1+\alpha^2)$.

For an oscillating mode the eigenvalues of $M$ are $-\Gamma\pm i\Omega$. Their sum is the trace and their product the determinant:

$$-2\Gamma=-\frac{\alpha(\omega_A+W)}{1+\alpha^2},\qquad
\Gamma^2+\Omega^2=\frac{\omega_AW(1+\alpha^2)}{(1+\alpha^2)^2}.$$

Since $\omega_A+W=2(\omega_E+\omega_A)$,

$$\Gamma=\frac{\alpha(\omega_E+\omega_A)}{1+\alpha^2},\qquad
\Omega^2=\frac{\omega_AW}{1+\alpha^2}-\Gamma^2 .$$

During a sufficiently short pulse $Mx$ has no time to act. The state then jumps by $k=\theta d$, with $\theta=\gamma_g\int b\,dt$. As $\alpha$ is small, this is almost purely a change of tilt.

## The right solution

Define $J=(M+\Gamma I)/\Omega$, where $I$ is the identity. The eigenvalues of $J$ are $\pm i$, so its trace is 0 and its determinant 1. Every $2\times2$ matrix satisfies its own characteristic equation, which here is $J^2+I=0$. Thus $J^2=-I$.

Since $M=-\Gamma I+\Omega J$ and $I$ commutes with $J$, the free evolution is $e^{Mt}=e^{-\Gamma t}e^{\Omega tJ}$. In the power series of the last factor, the even powers of $J$ sum to a cosine and the odd powers to a sine:

$$e^{Mt}=e^{-\Gamma t}\left(I\cos\Omega t+J\sin\Omega t\right).$$

At half a period, $\Omega\tau=\pi$, the sine vanishes and

$$e^{M\tau}=-e^{-\Gamma\tau}I .$$

Every state is reversed and shrunk by the same factor, whatever mixture of tilt and net moment it contains. Just after the second kick the state is $(-e^{-\Gamma\tau}+r)k$. It is zero for

$$r=e^{-\Gamma\tau}=e^{-\pi\Gamma/\Omega}.$$

With $\Gamma=0.1\ \mathrm{ps}^{-1}$ and $\tau=1$ ps, $r=e^{-0.1}=0.905$, **with the same sign as the first kick**. Both components vanish, so the mode does not start again.

For a general delay, stopping requires

$$\left(r+e^{-\Gamma\tau}\cos\Omega\tau\right)k+e^{-\Gamma\tau}\sin\Omega\tau\;Jk=0 .$$

The vectors $k$ and $Jk$ are independent. If $Jk=\lambda k$ with real $\lambda$, then $J^2k=\lambda^2k$, while $J^2k=-k$; no real $\lambda$ allows this. Both coefficients must therefore vanish:

$$\Omega\tau=j\pi,\qquad r=(-1)^{j+1}e^{-\Gamma\tau},\qquad j=1,2,3,\ldots$$

The first three solutions are $+0.905$ at 1 ps, $-0.819$ at 2 ps and $+0.741$ at 3 ps. The opposite sign of the tempting solution belongs to a full period, with the damping of a full period. At a delay such as 0.5 ps, no strength of the same kind of pulse can stop the mode.

### Weak and strong damping

For $\Gamma\ll\Omega$ the ratio tends to 1. As damping grows it falls, because less motion is left to cancel.

If damping is so strong that $M$ has two distinct real negative eigenvalues $\lambda_1,\lambda_2$, the mode no longer oscillates. A kick with parts along both eigenvectors could be cancelled only if $e^{\lambda_1\tau}=e^{\lambda_2\tau}=-r$, which is impossible for $\tau>0$. A kick along one eigenvector needs $r=-e^{\lambda\tau}$, which is negative. Same-sign stopping thus relies on the reversal that oscillation provides.

### Which frequency is meant?

If 0.5 THz were the undamped frequency $\omega_0/2\pi$, then $\Omega=\sqrt{\omega_0^2-\Gamma^2}$. The delay would become 1.0005 ps and the ratio 0.9048. Using the uncorrected values would leave 0.16 % of the amplitude present without a second kick.

## Where the energy goes

In units where the sublattice moment is absorbed, the magnetic energy is

$$E=\omega_E\,\mathbf m_1\cdot\mathbf m_2-\frac{\omega_A}{2}\left(m_{1z}^2+m_{2z}^2\right).$$

For this motion $\mathbf m_1=(l,n,z)$ and $\mathbf m_2=(-l,n,-z)$ with $z^2=1-l^2-n^2$. Hence $\mathbf m_1\cdot\mathbf m_2=-l^2+n^2-z^2=2n^2-1$, and the energy above rest is

$$E-E_0=2\omega_En^2+\omega_A(l^2+n^2)=\omega_Al^2+Wn^2 .$$

It is quadratic in the state. After half a period the state is $-e^{-\Gamma\tau}k$, so a fraction $e^{-2\Gamma\tau}=0.819$ of the initial energy remains. Damping has taken the other 0.181. The second kick removes the 0.819: a push in the original direction extracts energy because it meets a reversed tilt.

## An example in numbers

Take $B_E=600$ T, $B_A=0.266$ T and $\alpha=9.47\times10^{-4}$. With $\gamma_g=0.1759$ rad/(ps T), the formulas above give $\Omega=3.14$ rad/ps and $\Gamma=0.100\ \mathrm{ps}^{-1}$. The magnon energy is 2.07 meV.

Let each pulse be Gaussian with a full width at half maximum of 0.10 ps, or a standard deviation $\sigma=0.0425$ ps. For a peak field of 0.30 T,

$$\theta=\gamma_gb_{\max}\sigma\sqrt{2\pi}
=0.1759\times0.30\times0.0425\times2.507=5.62\times10^{-3}.$$

Treated as instantaneous, the first kick tilts the spins by $+5.62$ mrad. Just before the second kick the tilt is $-5.08$ mrad, and that kick adds $+5.08$ mrad.

### Pulses of finite length

The pulses need not be instantaneous. Let the second be a delayed copy of the first, $r\,b(t-\tau)$. After both have ended,

$$x(t)=\int e^{M(t-s)}d\,\gamma_g\left[b(s)+r\,b(s-\tau)\right]ds .$$

Putting $s=u+\tau$ in the second term brings out a common factor:

$$x(t)=e^{M(t-\tau)}\left(e^{M\tau}+rI\right)\int e^{-Mu}d\,\gamma_gb(u)\,du=0 .$$

Within the linear model the cancellation is complete for any common pulse shape, once both pulses are over. Integrating the full nonlinear spin equations with the 0.30 T pulses leaves $1.8\times10^{-5}$ of the amplitude that would be present without the second pulse.

## How precise must the second kick be?

Resolve the motion along an eigenvector of $M$ with eigenvalue $\lambda=-\Gamma+i\Omega$. If the first kick gives a complex amplitude $c$, then after the second it is $c(e^{\lambda\tau}+r)$, instead of $ce^{\lambda\tau}$. The remaining fraction is

$$R=\left|1+re^{-\lambda\tau}\right|=\left|1+re^{(\Gamma-i\Omega)\tau}\right|.$$

Each case below changes one setting and keeps the others at their ideal values.

- Equal kicks, $r=1$, leave $|1-e^{0.1}|=0.105$.
- The tempting choice, $r=-0.905$, gives $R=2.00$.
- A second kick 5 % too strong leaves 0.050.
- A delay 0.01 ps too long leaves 0.031, mainly the phase error $\Omega\times0.01\ \mathrm{ps}$.
- A frequency 1 % higher also leaves 0.031, since the phase error is again $0.01\pi$.

At fixed strength and delay, a difference in shape between the two pulses can also leave some motion. A Gaussian of unit area contributes $\int e^{-\lambda u}g(u)\,du=e^{\lambda^2\sigma^2/2}$ to the amplitude. Stretching the second pulse to $2\sigma$ at fixed area changes its contribution by $e^{\lambda^2(4\sigma^2-\sigma^2)/2}$. Since $re^{-\lambda\tau}=-1$,

$$R=\left|1-e^{3\lambda^2\sigma^2/2}\right|=0.026 .$$

The longer pulse drives the mode less effectively, because the spins move while it acts.

## When the tilt is no longer small

At larger tilt angle $\varphi$, with $l=\sin\varphi$, the easy-axis torque is proportional to $\sin\varphi\cos\varphi\approx\varphi-\tfrac23\varphi^3$. The net moment stays much smaller than the tilt, so its own nonlinear terms are dropped. For weak damping the cubic term acts as an extra force $\tfrac23\Omega^2\varphi^3$ on the linear oscillator. The pair of kicks cancels the linear motion, but not the effect of this force.

Let $A$ be the initial tilt amplitude. Between instantaneous kicks $\varphi\approx Ae^{-\Gamma s}\cos\Omega s$. A force at time $s$ changes the velocity at $\tau$ by its impulse times $e^{-\Gamma(\tau-s)}\cos\Omega(\tau-s)$, and $\cos\Omega(\tau-s)=-\cos\Omega s$. Dividing the magnitude by $\Omega Ae^{-\Gamma\tau}$ gives

$$R\approx\frac23A^2\,\Omega\int_0^\tau e^{-2\Gamma s}\cos^4\Omega s\,ds
\approx\frac{\pi}{4}A^2D,\qquad D=\frac{1-e^{-2\Gamma\tau}}{2\Gamma\tau}.$$

The last step uses $\int_0^\pi\cos^4u\,du=3\pi/8$ and replaces the slowly varying exponential by its mean $D$. The accompanying displacement contains $\int_0^\pi\sin u\cos^3u\,du=0$; damping makes it nonzero but small. Physically, the frequency falls with amplitude, so the second kick comes slightly early.

Finite pulses reduce this remainder. During the first, the tilt rises as $AS(s)$, where $S$ is the cumulative Gaussian, and the force follows $S^3$. This is the distribution function of the largest of three Gaussian variables. Relative to a sudden step, the time integral therefore loses their mean maximum. With $g=S'$ and $sg=-\sigma^2g'$, integration by parts gives

$$3\int s\,g\,S^2ds=6\sigma^2\int g^2S\,ds=3\sigma^2\int g^2ds=\frac{3\sigma}{2\sqrt\pi}.$$

The middle step uses $S=\tfrac12$ plus an odd function. The second pulse causes the same loss, weighted by $e^{-2\Gamma\tau}$, so

$$R\approx\frac23A^2\left[\frac{3\pi}{8}D-\frac{3\Omega\sigma}{2\sqrt\pi}\left(1+e^{-2\Gamma\tau}\right)\right].$$

For 0.10 ps pulses with a peak of 6.0 T, $A=111$ mrad. The formula gives 0.00711 and the full spin equations 0.00715; for instantaneous kicks producing the same $A$ the formula would give 0.0088. Such a field is a test of the model, not a proposed operating point.

## Beside a real crystal

The frequency and exchange field are close to rough values for yttrium orthoferrite at room temperature: an upper magnon near 0.5 THz and an exchange field of roughly 600 T. The 10 ps lifetime belongs to the example and is not a measured value for this crystal. With 50 ps at the same frequency, the ratio would be $e^{-0.02}=0.98$. A circularly polarized light pulse can supply the effective field through the inverse Faraday effect. Where that field is proportional to intensity and heating is negligible, a second pulse of the same shape in time needs the same helicity and 0.905 of the first fluence. The 0.30 T peak is a chosen value, and heating is not calculated here.

The real crystal also has slightly canted sublattices and a lower magnon near 0.3 THz, which the spin model omits. If the first pulse excites that mode too, 1 ps advances its phase by only $0.6\pi$. With the same damping and the same relative kick,

$$R=\left|1+e^{-0.6\pi i}\right|=2\cos(0.3\pi)=1.18 .$$

The lower mode is then strengthened by 18 % while the upper one stops. At a delay of 1 ps, complete silence therefore requires a geometry that leaves the lower mode unexcited, or further pulses. If both modes decay at the same rate, a longer delay can also serve, provided each then completes a whole number of half periods and the two numbers are both odd (same sign of kick) or both even (opposite sign). For exactly 0.5 and 0.3 THz this first happens at 5 ps, after five and three half periods. With equal damping and the same relative kick, $r=e^{-0.5}=0.61$ then stops both. At 10 ps, after ten and six half periods, $r=-e^{-1}=-0.37$ does the same. These delays belong to the rounded frequencies. For an upper mode at 0.527 THz, a value often quoted for this crystal, the half period is 0.949 ps. The formula for $R$ with $r=e^{-\Gamma\tau}$ then leaves 0.17 of that mode at 1 ps and 0.82 at 5 ps, so the delay must be set from the measured frequencies.

Nor does the pair cool the magnet. At 300 K the 0.5 THz mode holds on average $1/(e^{\hbar\Omega/k_BT}-1)=12.0$ thermal magnons. In the linear model, motion present before the first pulse simply evolves as $e^{Mt}x_0$, and the contributions of the two kicks cancel around it. What stops is the coherent oscillation that the first pulse created.

## Table of computed values

```
observed frequency              0.500 THz
magnon energy                   2.068 meV
amplitude lifetime              10.0 ps
angular frequency Omega         3.1416 rad/ps
decay rate Gamma                0.1000 1/ps
delay of second kick            1.0000 ps
strength ratio r                0.9048
stopping solution 1: delay 1.0000 ps, ratio +0.9048
stopping solution 2: delay 2.0000 ps, ratio -0.8187
stopping solution 3: delay 3.0000 ps, ratio +0.7408
energy left before second kick  0.8187 of initial
energy lost to damping by then  0.1813 of initial
gyromagnetic ratio              0.17588 rad/(ps T)
exchange field                  600 T
easy-axis field                 0.2661 T
Gilbert damping alpha           9.472e-04
peak effective field            0.30 T
pulse length (FWHM)             0.10 ps
pulse standard deviation        0.0425 ps
kick angle theta                5.617 mrad
tilt l just after first kick    +5.617 mrad
tilt l just before second kick  -5.082 mrad
tilt l added by second kick     +5.082 mrad
amplitude, full spin equations  5.570 mrad
Remaining amplitude / amplitude without second kick:
  full spin equations, 0.3 T    1.79e-05
  equal kicks (r = 1)           0.1052
  second kick of opposite sign  2.0000
  second kick 0.01 ps late      0.0314
  second kick 5 % too strong    0.0500
  frequency 1 % higher          0.0314
  second pulse twice as long    0.0264
    same, from formula          0.0264
  lower mode at 0.3 THz         1.1756
Same ratio for kicks of twenty times the area:
  pulse 0.10 ps, peak 6.0 T, tilt 111.2 mrad
    spin equations 0.00715, cubic law 0.00711
  pulse 0.01 ps, peak 60.0 T, tilt 112.2 mrad
    spin equations 0.00879, cubic law 0.00878
  law for instant kicks         0.00880
If 0.5 THz is the undamped frequency:
  delay                         1.00051 ps
  ratio                         0.90479
  remaining if not corrected    0.00159
relative change of old motion   6.6e-05
temperature                     300 K
thermal magnons in the mode     12.01
```
